# Fluorescence rates from a Duschinsky generating function and the Strickler-Berg relation: verification in Python

```python
# RESULT UNDER TEST
# Fluorescence rate of a harmonic molecule at T = 0 in vacuum:
#   k = mu^2 <omega^3> / (3 pi eps0 hbar c^3),
# with <omega^3> taken from the closed generating function
#   G(Z) = sum_n |<n_g|0_e>|^2 prod_j z_j^n_j.
# The full Strickler-Berg relation reproduces k for a constant dipole even when
# absorption and emission are not mirror images. Mirror shortcuts do not, and a
# coordinate-dependent dipole changes the ratio to <mu^2>_g / <mu^2>_e.
# Harmonic lines at nonpositive frequency do not emit; their small weight p
# multiplies the Strickler-Berg ratio by 1/(1-p).
#
# SYMBOLS (vibrational part: hbar = 1, energies in cm^-1)
#   W, We  : normal-mode wavenumbers of ground state g and excited state e
#   J, d   : excited-state coordinates are Q = J (q - d), q those of g
#   A      : width matrix of the initial Gaussian exp(-(q-d)A(q-d)/2)
#   delta  : sqrt(W) d, dimensionless displacement;  x = sqrt(W) q
#   h      : vibrational energy left in the final electronic state
#   nu00   : wavenumber of the 0-0 line;  lam : strength of mirror breaking
import math
import numpy as np
from scipy import constants as const

c, hbar, eps0 = const.c, const.hbar, const.epsilon_0
nu00 = 25000.0
W = np.array([1400.0, 600.0])
We_full = np.array([1150.0, 450.0])
huang_rhys = np.array([0.8, 0.5])
delta = np.sqrt(2 * huang_rhys)
d = delta / np.sqrt(W)
angle_full = -30.0
spread = 150.0                       # standard deviation of 0-0 lines, cm^-1
mu_debye = 5.0
mu = mu_debye * 1e-21 / c            # C m
to_omega = 2 * np.pi * c * 100       # rad/s per cm^-1
rate_factor = mu**2 * to_omega**3 / (3 * np.pi * eps0 * hbar * c**3)


def reduced_matrices(W_final, A):
    root = np.sqrt(W_final)
    A_red = A / np.outer(root, root)
    one = np.eye(len(root))
    return A_red, np.linalg.solve(one + A_red, one - A_red)


def generating(Z, W_final, A, shift):
    """G(Z) for an array Z whose last axis runs over the modes."""
    Z = np.asarray(Z, dtype=complex)
    one = np.eye(len(W_final))
    _, B = reduced_matrices(W_final, A)
    disp = np.sqrt(W_final) * shift
    ZB = Z[..., :, None] * B
    ev = np.linalg.eigvals(ZB)
    prefactor = np.sqrt(np.linalg.det(one - B @ B)) / np.prod(
        np.sqrt(1 - ev) * np.sqrt(1 + ev), axis=-1)
    y = np.linalg.solve(one - ZB, ((1 - Z) * disp)[..., None])[..., 0]
    return prefactor * np.exp(-0.5 * (y @ ((one - B) @ disp)))


def moments(surface):
    """<h>, <h^2>, <h^3> by a Cauchy sum around s = 0."""
    W_final = surface[0]
    radius = 0.3 / W_final.max()
    phase = 2 * np.pi * np.arange(32) / 32
    s = radius * np.exp(1j * phase)
    values = generating(np.exp(-s[:, None] * W_final), *surface)
    return [((-1)**k * math.factorial(k) / radius**k
             * np.mean(values * np.exp(-1j * k * phase))).real
            for k in (1, 2, 3)]


def mean_energy_closed(surface):
    W_final, A, shift = surface
    W2 = np.diag(W_final**2)
    return (0.5 * shift @ W2 @ shift
            + 0.25 * np.trace(A + W2 @ np.linalg.inv(A))
            - 0.5 * W_final.sum())


def mean_cube(m):
    return nu00**3 - 3 * nu00**2 * m[0] + 3 * nu00 * m[1] - m[2]


def cube_without_skew(m):
    mean = nu00 - m[0]
    return mean**3 + 3 * mean * (m[1] - m[0]**2)


def make_surfaces(lam, angle):
    We = W + lam * (We_full - W)
    th = np.radians(lam * angle)
    J = np.array([[np.cos(th), np.sin(th)], [-np.sin(th), np.cos(th)]])
    emission = (W, J.T @ np.diag(We) @ J, d)
    absorption = (We, J @ np.diag(W) @ J.T, -J @ d)
    return We, J, emission, absorption


# The window must hold the slowly decaying tail of a squeezed vibrational state.
dh = 10.0
h_grid = np.arange(-1500.0, 58000.0 + dh / 2, dh)
dt = 1e-4
t_grid = np.arange(0.0, 8.5 / spread, dt)
kernel = np.exp(-1j * np.outer(h_grid, t_grid))
emits = h_grid < nu00 - dh / 2       # positive emission frequencies only


def band(surface):
    """Normalized distribution of h, broadened by the Gaussian spread."""
    signal = generating(np.exp(1j * t_grid[:, None] * surface[0]), *surface)
    signal = signal * np.exp(-0.5 * (spread * t_grid)**2)
    signal[0] *= 0.5
    return (kernel @ signal).real * dt / np.pi


# Practical Strickler-Berg constant for epsilon in L/(mol cm), nu in cm^-1
sb_constant = 8 * np.pi * (100 * c) * 1000 * np.log(10) / const.N_A


def analyse(lam, angle):
    We, J, emission, absorption = make_surfaces(lam, angle)
    m_em, m_ab = moments(emission), moments(absorption)
    assert np.isclose(m_em[0], mean_energy_closed(emission), rtol=1e-9)
    assert np.isclose(m_ab[0], mean_energy_closed(absorption), rtol=1e-9)
    cube = mean_cube(m_em)
    k = rate_factor * cube
    F_em, F_ab = band(emission), band(absorption)
    nu_em, nu_ab = nu00 - h_grid[emits], nu00 + h_grid
    dark_weight = F_em[~emits].sum() * dh
    assert abs(dark_weight) < 1e-5
    photon_spectrum = nu_em**3 * F_em[emits]
    inverse_average = photon_spectrum.sum() / (photon_spectrum / nu_em**3).sum()
    sigma_cm2 = 1e4 * np.pi * mu**2 * nu_ab * F_ab / (3 * eps0 * hbar * c)
    epsilon = sigma_cm2 * const.N_A / (1000 * np.log(10))
    area = (epsilon / nu_ab).sum() * dh
    k_sb = sb_constant * inverse_average * area
    # The spread of 0-0 lines raises the mean cube by 3 spread^2 <nu>.
    predicted = 1 + 3 * spread**2 * (nu00 - m_em[0]) / cube
    # The closed cube keeps the few nonpositive lines: error of order 1e-9.
    assert np.isclose(k_sb / k, predicted / (1 - dark_weight), rtol=1e-7)
    mirror_cube = mean_cube(m_ab)
    mirror_band = ((nu00 - h_grid)**3 * F_ab).sum() * dh
    assert np.isclose(mirror_band, mirror_cube
                      + 3 * spread**2 * (nu00 - m_ab[0]), rtol=1e-8)
    return dict(We=We, J=J, emission=emission, absorption=absorption,
                m_em=m_em, m_ab=m_ab, cube=cube, k=k, k_sb=k_sb,
                asym=0.5 * np.abs(F_em - F_ab).sum() * dh,
                sb=k_sb / k, broad=predicted, mirror=mirror_cube / cube,
                line=(nu00 + m_ab[0])**3 / cube, dark=dark_weight,
                means=((nu00 - m_ab[0]) / (nu00 - m_em[0]))**3,
                widths=cube_without_skew(m_ab) / cube_without_skew(m_em),
                inverse_average=inverse_average, area=area,
                eps_max=epsilon.max())


# Emission prefactor: explicit sum over photon directions and polarizations
omega = to_omega * nu00
dipole = mu * np.array([1.0, 2.0, -2.0]) / 3
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
angular = 0.0
for u, weight in zip(cos_nodes, cos_weights):
    for phi in 2 * np.pi * np.arange(16) / 16:
        su = np.sqrt(1 - u * u)
        e1 = np.array([u * np.cos(phi), u * np.sin(phi), -su])
        e2 = np.array([-np.sin(phi), np.cos(phi), 0.0])
        angular += weight * 2 * np.pi / 16 * ((dipole @ e1)**2 + (dipole @ e2)**2)
mode_density = omega**2 / (2 * np.pi * c)**3
golden_rate = (2 * np.pi / hbar**2) * mode_density * hbar * omega / (2 * eps0) * angular
assert np.isclose(golden_rate, rate_factor * nu00**3, rtol=1e-10)
# Absorption prefactor: upward and downward rates balance in thermal radiation
boltzmann = np.exp(-hbar * omega / (const.k * 6000.0))
photons = boltzmann / (1 - boltzmann)
line_area = np.pi * omega * mu**2 / (3 * eps0 * hbar * c)
upward = line_area * photons * omega**2 / (np.pi**2 * c**2)
assert np.isclose(upward, golden_rate * (1 + photons) * boltzmann, rtol=1e-10)

# Independent road: diagonalize the excited-state Hamiltonian in the g basis
sizes = (44, 22)


def position(size):
    ladder = np.diag(np.sqrt(np.arange(1, size + 2)), 1)
    x_big = (ladder + ladder.T) / np.sqrt(2)
    return x_big[:size, :size], (x_big @ x_big)[:size, :size]


xa, xxa = position(sizes[0])
xb, xxb = position(sizes[1])
unit_a, unit_b = np.eye(sizes[0]), np.eye(sizes[1])
X = [np.kron(xa, unit_b), np.kron(unit_a, xb)]
XX = [np.kron(xxa, unit_b), np.kron(unit_a, xxb)]
n1, n2 = [a.ravel() for a in np.meshgrid(np.arange(sizes[0]),
                                         np.arange(sizes[1]), indexing="ij")]
h_ground = W[0] * n1 + W[1] * n2


def diagonalize(We, J):
    K = J.T @ np.diag(We**2) @ J / np.sqrt(np.outer(W, W))
    H = np.diag(h_ground + 0.5 * W.sum() + 0.5 * delta @ K @ delta)
    for j in range(2):
        H = H + 0.5 * (K[j, j] - W[j]) * XX[j] - (K @ delta)[j] * X[j]
    H = H + K[0, 1] * (X[0] @ X[1])
    return np.linalg.eigh(H)


def franck_condon(surface, points=48):
    z = np.exp(2j * np.pi * np.arange(points) / points)
    Z = np.stack(np.meshgrid(z, z, indexing="ij"), axis=-1)
    return np.fft.fft2(generating(Z, *surface)).real / points**2


lams = [0.0, 0.25, 0.5, 0.75, 1.0]
rows = [analyse(lam, angle_full) for lam in lams]
full = rows[-1]
assert rows[0]["asym"] < 1e-9
assert full["asym"] > 0.05
assert abs(full["widths"] - full["mirror"]) < 0.005

states = {}
for lam, row in ((0.0, rows[0]), (1.0, full)):
    energy, vec = diagonalize(row["We"], row["J"])
    states[lam] = (energy, vec)
    assert abs(energy[0] - 0.5 * row["We"].sum()) < 1e-4
    weight_em, weight_ab = vec[:, 0]**2, vec[0, :]**2
    for k in (1, 2, 3):
        assert np.isclose(weight_em @ h_ground**k, row["m_em"][k - 1], rtol=1e-6)
        assert np.isclose(weight_ab @ (energy - energy[0])**k,
                          row["m_ab"][k - 1], rtol=1e-6)
    emitted = nu00 - h_ground
    allowed = emitted > 0
    assert weight_em[~allowed].sum() < 1e-5
    # Only real emission lines here; the closed cube keeps the others as well.
    direct_rate = rate_factor * (weight_em * emitted**3)[allowed].sum()
    assert np.isclose(direct_rate, row["k"], rtol=1e-7)

energy, vec = states[1.0]
fc_em = franck_condon(full["emission"])
fc_ab = franck_condon(full["absorption"])
assert np.abs(fc_em[:sizes[0], :sizes[1]].ravel() - vec[:, 0]**2).max() < 1e-7
levels = sorted((full["We"][0] * a + full["We"][1] * b, a, b)
                for a in range(12) for b in range(12))[:12]
for i, (level, a, b) in enumerate(levels):
    assert abs(energy[i] - energy[0] - level) < 1e-3
    assert abs(vec[0, i]**2 - fc_ab[a, b]) < 1e-7


def linear_dipole(lam, row, slope):
    """Ratio k_SB/k: closed form, tested by explicit sums over all lines."""
    g = np.array([slope, 0.0])
    A_red, _ = reduced_matrices(W, row["emission"][1])
    square_g = 1 + 0.5 * g @ g
    square_e = (1 + g @ delta)**2 + 0.5 * g @ np.linalg.solve(A_red, g)
    _, vectors = states[lam]
    operator = np.eye(len(h_ground)) + g[0] * X[0] + g[1] * X[1]
    strength_em = (operator @ vectors[:, 0])**2
    strength_ab = (vectors.T @ operator[:, 0])**2
    nu = nu00 - h_ground
    ok = nu > 0
    dark = strength_em[~ok].sum() / strength_em.sum()
    assert dark < 1e-4
    intensity = strength_em[ok] * nu[ok]**3
    k_true = rate_factor * intensity.sum()
    average = intensity.sum() / (intensity / nu[ok]**3).sum()
    k_relation = rate_factor * average * strength_ab.sum()
    assert np.isclose(k_relation / k_true, square_g / square_e / (1 - dark),
                      rtol=1e-7)
    return square_g, square_e, k_true, k_relation, square_g / square_e


print("INPUTS")
print(f"0-0 wavenumber: {nu00:.0f} cm^-1; dipole mu0: {mu_debye:.1f} D")
print(f"ground modes: {W[0]:.0f}, {W[1]:.0f} cm^-1")
print(f"excited modes at lam=1: {We_full[0]:.0f}, {We_full[1]:.0f} cm^-1")
print(f"rotation at lam=1: {angle_full:.0f} deg")
print(f"Huang-Rhys factors (g modes): {huang_rhys[0]:.1f}, {huang_rhys[1]:.1f}")
print(f"displacements delta: {delta[0]:.4f}, {delta[1]:.4f}")
print(f"spread of 0-0 lines (std dev): {spread:.0f} cm^-1")
print("FULL CASE, lam=1")
A_red, B = reduced_matrices(W, full["emission"][1])
print(f"A reduced: 11 {A_red[0,0]:.4f}, 12 {A_red[0,1]:.4f}, 22 {A_red[1,1]:.4f}")
print(f"B matrix: 11 {B[0,0]:.4f}, 12 {B[0,1]:.4f}, 22 {B[1,1]:.4f}")
b_eig = np.linalg.eigvalsh(B)
print(f"B eigenvalues: {b_eig[0]:.4f}, {b_eig[1]:.4f}")
print("Franck-Condon factors (n1,n2): emission, absorption")
for a, b in ((0, 0), (1, 0), (0, 1), (1, 1), (2, 0), (0, 2)):
    print(f"  ({a},{b}): {fc_em[a,b]:.5f}, {fc_ab[a,b]:.5f}")
for name, m in (("emission", full["m_em"]), ("absorption", full["m_ab"])):
    print(f"{name} <h>: {m[0]:.2f} cm^-1; <h^2>: {m[1]:.5e} cm^-2")
    print(f"{name} <h^3>: {m[2]:.5e} cm^-3")
print(f"<nu^3> emission: {full['cube']:.5e} cm^-3")
print(f"weight p at nonpositive frequency: {full['dark']:.1e}")
print(f"rate factor: {rate_factor:.5e} s^-1 cm^3")
print(f"rate k: {full['k']:.5e} s^-1; lifetime 1/k: {1e9/full['k']:.4f} ns")
print(f"Strickler-Berg constant: {sb_constant:.4e} (eps L/mol/cm, nu cm^-1)")
print(f"band average <nu^-3>^-1: {full['inverse_average']:.5e} cm^-3")
print(f"integral eps/nu dnu: {full['area']:.5e} L/(mol cm)")
print(f"maximum eps: {full['eps_max']:.4e} L/(mol cm)")
print(f"k from Strickler-Berg: {full['k_sb']:.5e} s^-1")
print(f"predicted ratio with line spread: {full['broad']:.6f}")
print(f"mirror ratio from mean energies only: {full['means']:.4f}")
print(f"mirror ratio from means and variances: {full['widths']:.4f}")
print("MIRROR BREAKING (asym: 0 mirror images, 1 no overlap)")
print("lam  asym   <h>em  <h>abs cm^-1  k s^-1     SB/k     mirror/k line/k")
for lam, r in zip(lams, rows):
    print(f"{lam:.2f} {r['asym']:.4f} {r['m_em'][0]:.1f} {r['m_ab'][0]:.1f} "
          f"{r['k']:.4e} {r['sb']:.6f} {r['mirror']:.4f} {r['line']:.4f}")
print("ROTATION ANGLE at full frequency change")
print("deg  asym   <h>em  <h>abs cm^-1  SB/k     mirror/k")
for angle in (-30.0, 0.0, 30.0):
    r = analyse(1.0, angle)
    print(f"{angle:.0f} {r['asym']:.4f} {r['m_em'][0]:.1f} "
          f"{r['m_ab'][0]:.1f} {r['sb']:.6f} {r['mirror']:.4f}")
print("LINEAR DIPOLE mu = mu0 (1 + g1 x1), sharp lines")
print("lam g1   <mu^2>g/mu0^2 <mu^2>e/mu0^2 k s^-1  k_SB s^-1  k_SB/k")
for lam, row in ((0.0, rows[0]), (1.0, full)):
    for slope in (0.1, -0.1):
        r = linear_dipole(lam, row, slope)
        print(f"{lam:.0f} {slope:+.1f} {r[0]:.4f} {r[1]:.4f} "
              f"{r[2]:.4e} {r[3]:.4e} {r[4]:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
0-0 wavenumber: 25000 cm^-1; dipole mu0: 5.0 D
ground modes: 1400, 600 cm^-1
excited modes at lam=1: 1150, 450 cm^-1
rotation at lam=1: -30 deg
Huang-Rhys factors (g modes): 0.8, 0.5
displacements delta: 1.2649, 1.0000
spread of 0-0 lines (std dev): 150 cm^-1
FULL CASE, lam=1
A reduced: 11 0.6964, 12 -0.3307, 22 1.0417
B matrix: 11 0.2174, 12 0.1972, 22 0.0115
B eigenvalues: -0.1080, 0.3369
Franck-Condon factors (n1,n2): emission, absorption
  (0,0): 0.39181, 0.39181
  (1,0): 0.12311, 0.04715
  (0,1): 0.10699, 0.40518
  (1,1): 0.09412, 0.01212
  (2,0): 0.05536, 0.00388
  (0,2): 0.01587, 0.12066
emission <h>: 1581.35 cm^-1; <h^2>: 6.35482e+06 cm^-2
emission <h^3>: 3.51265e+10 cm^-3
absorption <h>: 415.67 cm^-1; <h^2>: 3.95955e+05 cm^-2
absorption <h^3>: 5.64782e+08 cm^-3
<nu^3> emission: 1.31014e+13 cm^-3
weight p at nonpositive frequency: 1.6e-07
rate factor: 7.84047e-06 s^-1 cm^3
rate k: 1.02722e+08 s^-1; lifetime 1/k: 9.7351 ns
Strickler-Berg constant: 2.8809e-09 (eps L/mol/cm, nu cm^-1)
band average <nu^-3>^-1: 1.31030e+13 cm^-3
integral eps/nu dnu: 2.72155e+03 L/(mol cm)
maximum eps: 7.5689e+04 L/(mol cm)
k from Strickler-Berg: 1.02734e+08 s^-1
predicted ratio with line spread: 1.000121
mirror ratio from mean energies only: 1.1569
mirror ratio from means and variances: 1.1343
MIRROR BREAKING (asym: 0 mirror images, 1 no overlap)
lam  asym   <h>em  <h>abs cm^-1  k s^-1     SB/k     mirror/k line/k
0.00 0.0000 1420.0 1420.0 1.0375e+08 1.000120 1.0000 1.3937
0.25 0.1703 1428.4 1036.7 1.0378e+08 1.000120 1.0451 1.3335
0.50 0.2942 1455.8 743.2 1.0364e+08 1.000120 1.0829 1.2906
0.75 0.3771 1505.6 538.5 1.0330e+08 1.000120 1.1128 1.2643
1.00 0.4276 1581.4 415.7 1.0272e+08 1.000121 1.1354 1.2531
ROTATION ANGLE at full frequency change
deg  asym   <h>em  <h>abs cm^-1  SB/k     mirror/k
-30 0.4276 1581.4 415.7 1.000121 1.1354
0 0.2676 1446.1 945.0 1.000120 1.0573
30 0.4035 1581.4 1754.3 1.000121 0.9763
LINEAR DIPOLE mu = mu0 (1 + g1 x1), sharp lines
lam g1   <mu^2>g/mu0^2 <mu^2>e/mu0^2 k s^-1  k_SB s^-1  k_SB/k
0 +0.1 1.0050 1.2740 1.2963e+08 1.0226e+08 0.7889
0 -0.1 1.0050 0.7680 8.1513e+07 1.0666e+08 1.3086
1 +0.1 1.0050 1.2774 1.2672e+08 9.9697e+07 0.7867
1 -0.1 1.0050 0.7715 8.2488e+07 1.0746e+08 1.3027
ALL CHECKS PASSED
```
